\section*{Scharfetter-Gummel transport along a silicon surface: zero current at equilibrium}

\section{What dimensions and symmetry fix}

Electrons move along $x$ in a thin layer at the surface of p-type silicon. Let $N_i$ be their sheet density at mesh node $i$, $h$ the distance to node $i+1$, $\mu$ the mobility, $V_T=kT/q$, and $\Psi$ the potential that drives the sheet, defined below. Positive $J$ is conventional current per unit width along $+x$. At fixed $\Psi$, drift and diffusion are linear in density, and only potential differences matter. The edge current must therefore have the form
\begin{equation}
J=\frac{q\mu V_T}{h}\left[\alpha(u)N_{i+1}-\beta(u)N_i\right],\qquad u=\frac{\Psi_{i+1}-\Psi_i}{V_T}.
\end{equation}
The prefactor times a density has the dimension of current per width, so $\alpha$ and $\beta$ are pure numbers.

Reflection of the axis swaps the nodes and reverses $u$ and $J$. Hence $\beta(u)=\alpha(-u)$. In equilibrium with Boltzmann statistics $N_{i+1}=e^uN_i$, and zero current then demands $\alpha(-u)=e^u\alpha(u)$. Writing $\alpha(u)=e^{-u/2}g(u)$ turns this into $g(-u)=g(u)$. Pure diffusion at $u=0$ gives $g(0)=1$.

Zero equilibrium current thus leaves an even function $g$ free. The Scharfetter-Gummel choice fixes it by also requiring the right current when $J$ is constant and $\Psi$ is linear on the edge.

\section{The potential that drives a sheet}

Let $z$ point into the silicon, and let $\psi(x,z)$ be measured from the neutral bulk, with $v=\psi/V_T$. The electron quasi-Fermi potential $\varphi(x)$ is taken constant through the layer, that of holes is zero, and $\mu$ is independent of depth. With acceptor density $N_A$, intrinsic density $n_i$ and $n_0=n_i^2/N_A$, the electron density is $n=n_0e^{-\varphi/V_T}(e^v-1)$. The subtracted $1$ removes the negligible uniform minority background, which would otherwise make the depth integral diverge. Define
\begin{equation}
\Psi=V_T\ln\left[\frac1\ell\int(e^v-1)\,dz\right],\qquad N=n_0\ell\,e^{(\Psi-\varphi)/V_T}.
\end{equation}
The constant length $\ell$ only shifts $\Psi$. The depth-integrated current is $J=-q\mu N\,d\varphi/dx$. Differentiating $\ln N$ gives $d\varphi/dx=d\Psi/dx-(V_T/N)\,dN/dx$, so
\begin{equation}
J=q\mu\left(V_T\frac{dN}{dx}-N\frac{d\Psi}{dx}\right).\label{eq:sheet}
\end{equation}
The surface potential $\psi_s$ cannot replace $\Psi$ in general, because the layer thickness also varies along $x$.

To obtain $N$, assume that potentials vary slowly along $x$ and solve Poisson's equation in depth:
\begin{equation}
\epsilon_s\psi''=-qN_A\left[e^{-v}-1-r(e^v-1)\right],\qquad r=\frac{n_i^2}{N_A^2}e^{-\varphi/V_T}.
\end{equation}
Multiply by $\psi'$, so that the left side becomes $\epsilon_s(\psi'^2)'/2$, and integrate from the bulk, where $\psi=\psi'=0$. With the field $E=-\psi'$,
\begin{equation}
E^2=\frac{2qN_AV_T}{\epsilon_s}\left[e^{-v}+v-1+r(e^v-v-1)\right].
\end{equation}
Gauss's law at the interface, with oxide capacitance $C_{ox}$ and trapped charge $Q_t(x)$, reads
\begin{equation}
V_G-V_{FB}+\frac{Q_t}{C_{ox}}=\psi_s+\frac{\epsilon_sE(\psi_s)}{C_{ox}}.\label{eq:gauss}
\end{equation}
Here $V_{FB}$ is the flat-band voltage without trapped charge. The right side increases with $\psi_s$ in inversion, so bisection finds the root. Since $dz=-V_T\,dv/E$,
\begin{equation}
N=\int_0^{v_s}\frac{rN_A(e^v-1)V_T}{E(v)}\,dv .
\end{equation}

\section{Edge current and the equilibrium identity}

Let $s$ run from $0$ to $h$ along an edge. With constant $J$ and linear $\Psi$, equation~(\ref{eq:sheet}) is $dN/ds-(u/h)N=J/(q\mu V_T)$. Multiplication by $e^{-us/h}$ makes the left side a total derivative. Integration gives
\begin{equation}
N_{i+1}e^{-u}-N_i=\frac{Jh}{q\mu V_T}\,\frac{1-e^{-u}}{u}.
\end{equation}
Solve for $J$. The coefficient of $N_{i+1}$ is $ue^{-u}/(1-e^{-u})=u/(e^u-1)$, and that of $N_i$ is $u/(1-e^{-u})=-u/(e^{-u}-1)$. With $B(u)=u/(e^u-1)$ and $B(0)=1$,
\begin{equation}
J=\frac{q\mu V_T}{h}\left[B(u)N_{i+1}-B(-u)N_i\right].\label{eq:sg}
\end{equation}
In the notation of the first section, $g=(u/2)/\sinh(u/2)$, which is even as required.

For small $u$, $B(\pm u)=1\mp u/2+O(u^2)$, and the bracket becomes $N_{i+1}-N_i-u(N_{i+1}+N_i)/2$, the central difference. For large positive $u$, $B(u)\to0$ and $B(-u)\to u$, so $J\to-q\mu N_i(\Psi_{i+1}-\Psi_i)/h$. Electrons then drift to the right with the density of the node they leave. Large negative $u$ selects $N_{i+1}$ in the same way.

Now use $B(u)=e^{-u}B(-u)$ and $N_{i+1}/N_i=\exp[u-(\varphi_{i+1}-\varphi_i)/V_T]$ in~(\ref{eq:sg}):
\begin{equation}
J=\frac{q\mu V_T}{h}B(-u)N_i\left[e^{(\varphi_i-\varphi_{i+1})/V_T}-1\right].\label{eq:qf}
\end{equation}
For finite $u$ and positive density and mobility, the factor before the bracket is positive. The edge current therefore vanishes if and only if $\varphi_i=\varphi_{i+1}$. The spacing enters as a divisor alone, so a nonuniform mesh cannot spoil the identity, nor can a mobility that differs from edge to edge. The statement holds in exact arithmetic.

\section{Assembly, positivity and accuracy}

Number each edge by its left node. Without net generation, steady state means equal currents on adjacent edges. With $G_i=\mu_iB(u_i)/h_i$ and $C_i=\mu_iB(-u_i)/h_i$,
\begin{equation}
C_{i-1}N_{i-1}-(G_{i-1}+C_i)N_i+G_iN_{i+1}=0.\label{eq:row}
\end{equation}
The end densities are prescribed. To see what the system does, put $S=Ne^{-\Psi/V_T}$. Because $B(-u_i)e^{\Psi_i/V_T}=B(u_i)e^{\Psi_{i+1}/V_T}$, each edge obeys an Ohm's law:
\begin{equation}
S_{i+1}-S_i=JR_i,\qquad R_i=\frac{h_ie^{-\Psi_{i+1}/V_T}}{q\mu_iV_TB(u_i)}>0.
\end{equation}
Summation gives $J=(S_R-S_L)/\sum_iR_i$, where $L$ and $R$ are the channel ends. Equal end values of $S$ force $J=0$ and constant $S$, so the equilibrium solution is unique. Otherwise $S$ changes monotonically between its end values, and $N$ stays positive for any spacing.

The resistance $R_i$ contains the edge average of $e^{-\Psi/V_T}$ for linearly interpolated $\Psi$:
\begin{equation}
\int_0^1e^{-\Psi_i/V_T-u_it}\,dt=e^{-\Psi_i/V_T}\frac{1-e^{-u_i}}{u_i}=\frac{e^{-\Psi_{i+1}/V_T}}{B(u_i)}.
\end{equation}
For smooth $\Psi$, the true potential minus its chord is $-s(h-s)\Psi''/2$ to leading order, with edge average $-h^2\Psi''/12$. The relative error of $R_i$ is therefore $-h^2\Psi''/(12V_T)$. The current error is the resistance-weighted mean of the opposite quantity. It is second order under refinement, and it multiplies a current that is already zero at equilibrium.

\section{Implementation and cost}

\begin{verbatim}
input: nodes x[0..n], edge mobilities, phi at both ends
set phi[i] between its end values
repeat until J settles:
    for each node:
        find psi_s by bisection of Gauss's law
        N[i] = depth integral by quadrature
        P[i] = ln N[i] + phi[i]/VT       (Psi/VT + constant)
    for each edge:
        u = P[i+1] - P[i]
        G = mu*B(u)/h ;  C = mu*B(-u)/h
    keep N[0], N[n]; solve tridiagonal system for the rest
    phi[i] = VT*(P[i] - ln N[i]) at interior nodes
    J = q*VT*(G*N[right] - C*N[left]) on one edge
\end{verbatim}

With all $\varphi$ equal, one pass suffices. Holding $P$ at its equilibrium values, and setting the two end densities to $e^{P-\varphi/V_T}$ instead of the depth integrals, gives the frozen-potential solution used below. Each pass costs $O(n)$ for the tridiagonal solve and $O(n)$ vertical problems. With 65 bisections and 120 Gauss-Legendre points per node, as used here, the vertical problems dominate. The derivation does not guarantee that the outer repetition converges at large bias.

In column $i$ of~(\ref{eq:row}) the off-diagonal entries $G_{i-1}$ and $C_i$ sum to the magnitude of the diagonal, and one of them is absent in the first and last columns. This column dominance permits elimination without pivoting.

Evaluate $e^u-1$ by a routine accurate at small $u$, since direct subtraction loses digits there. For large positive $u$, the form $B(u)=ue^{-u}/(1-e^{-u})$ avoids overflow.

\section{A channel with trapped charge near the drain}

Take a 2000 nm channel under 5 nm of SiO$_2$ at 300 K, with $N_A=10^{17}$ cm$^{-3}$, $n_i=10^{10}$ cm$^{-3}$, $\mu=300$ cm$^2$/Vs and $V_G-V_{FB}=1.2$ V. Relative permittivities are 11.7 for silicon and 3.9 for the oxide, so $C_{ox}=0.691$ $\mu$F/cm$^2$ and $V_T=25.852$ mV. The trapped electron density is
\begin{equation}
N_t(x)=\frac{10^{12}\ \mathrm{cm^{-2}}}{1+\exp[-(x-1200\ \mathrm{nm})/100\ \mathrm{nm}]},\qquad Q_t=-qN_t.
\end{equation}
Full damage shifts the threshold by $qN_t/C_{ox}=0.232$ V. Equation~(\ref{eq:gauss}) gives $\psi_s=0.903$ V at the source and $0.744$ V at the drain, and the sheet density falls from $2.17\times10^{11}$ to $5.64\times10^8$ cm$^{-2}$. The mesh has 20 irregular edges, 21 to 252 nm long, finer near the damage step.

The edge with the largest $|u|$ runs from 1257.72 to 1304.44 nm and has $u=-0.727394$. Its equilibrium densities are $8.288111\times10^9$ and $4.004537\times10^9$ cm$^{-2}$. The digits are kept to show the cancellation, and the products are formed from unrounded factors:
\begin{align}
B(u)N_{i+1}&=1.407405\times4.004537\times10^9=5.636005\times10^9,\\
B(-u)N_i&=0.680011\times8.288111\times10^9=5.636005\times10^9.
\end{align}

Over all edges, the double-precision residue is at most $3.3\times10^{-15}$ of the one-way flux $q\mu V_TB(-u)N_i/h$. Repeating the arithmetic with 50 digits, with densities formed as $e^{\Psi/V_T}$, lowers it to $2.9\times10^{-48}$. It follows the precision, as rounding should. In physical units the largest double-precision residue is $1.3\times10^{-11}$ nA/$\mu$m. Form~(\ref{eq:qf}) returns a literal zero when equal values of $\varphi$ are stored; values recovered from logarithms of computed densities may differ in their last digits. Solving~(\ref{eq:row}) from the two end densities, with edge mobilities multiplied by random factors between 0.3 and 3, returns the equilibrium densities within a relative error of $3.0\times10^{-15}$.

Now raise the drain quasi-Fermi potential to $V_D=1$ mV with $\Psi$ frozen. Choose the constant in $\Psi$ so that $e^{\Psi/V_T}=N_{eq}$, the equilibrium density in any fixed unit. Then $S_L=1$, $S_R=e^{-V_D/V_T}$, and the continuum current is
\begin{equation}
J=q\mu V_T\frac{e^{-V_D/V_T}-1}{\int dx/N_{eq}}\simeq-\mathcal G V_D,\qquad \mathcal G=\frac{q\mu}{\int dx/N_{eq}}.
\end{equation}
Simpson quadrature gives $\mathcal G=0.0484$ $\mu$S/$\mu$m and $J=-0.0475$ nA/$\mu$m; the sign means current from drain to source. The 20-edge scheme gives $-0.0483$ nA/$\mu$m, an error of 1.7\% relative to the quadrature. Halving every edge three times reduces it to 0.43\%, 0.11\% and 0.027\%, the expected factor of four each time.

Freezing $\Psi$ gives the correct linear conductance because $d\varphi/dx$ is already first order in bias, so $N$ is needed at zero order alone. Repeated electrostatic updates at $\pm1$ mV on 160 edges give a conductance within 0.1\% of $\mathcal G$.

\section{Failure modes}

\textbf{Central differences.} Their zero-current density ratio is $(1+u/2)/(1-u/2)$ for $|u|<2$, instead of $e^u$. With equilibrium end densities, the mismatch acts as a voltage from source to drain:
\begin{equation}
V_c=-V_T\sum_i\left[\ln\frac{1+u_i/2}{1-u_i/2}-u_i\right]\simeq-\frac{V_T}{12}\sum_iu_i^3.
\end{equation}
On the 20-edge mesh $V_c=4.1$ mV, and the cubic estimate is 3.8 mV. The solved false current is $+0.18$ nA/$\mu$m, nearly four times the 1 mV signal and opposite in sign. Since $V_c$ is odd in $u$, a mirror-symmetric potential on a mirror-symmetric mesh gives no false current, although the interior densities are still wrong.

\textbf{Surface potential in place of $\Psi$.} Between 1090 and 1110 nm, $\Psi/V_T$ changes by $-0.184$ but $\psi_s/V_T$ by $-0.194$. Between the channel ends, $V_T\ln(N_R/N_L)=-153.8$ mV while $\psi_s$ changes by $-159.0$ mV. The 5.2 mV mismatch drives a false current of $+0.23$ nA/$\mu$m on the 20-edge mesh. Refinement cannot remove it, because the differential equation itself is wrong.

\textbf{Other statistics.} With Fermi-Dirac statistics the density ratio is no longer $e^u$ for the Boltzmann $\Psi$. The source surface density of $1.5\times10^{18}$ cm$^{-3}$ implies a local shift $V_T\ln[F_{1/2}(\eta)/e^\eta]=-0.49$ mV, where $F_{1/2}$ is the normalised Fermi integral and $e^\eta$ the Boltzmann density divided by the conduction-band density of states. The sheet potential feels the density-weighted average over depth, which is about half as large because the density falls away from the surface. That is still roughly a quarter of the example's bias. Defining $\Psi=\varphi+V_T\ln N+\mathrm{constant}$ from the actual $N$ restores~(\ref{eq:qf}), whose derivation uses this relation alone.

\section{Relation to a real transistor}

The case resembles an n-channel transistor damaged by hot carriers. Doping, oxide thickness and mobility are rough typical values, but a 0.23 V shift is severe, and damage spread over some 800 nm is far wider than the usual narrow region near the drain. The largest $\epsilon_s|\psi_s''|/(qN_A)$ along $x$ is 1.4\%. With depletion width $W=\sqrt{2\epsilon_s\psi_s/(qN_A)}$, the neglected lateral term acts like a sheet charge of about $\epsilon_s|\psi_s''|W$. Divided by the capacitance of oxide and depletion layer, it gives a surface-potential shift of $\epsilon_s|\psi_s''|W/(C_{ox}+\epsilon_s/W)$. This reaches 3 mV, or about 12\% in weak-inversion density, but it is a deliberate overestimate: it applies the surface curvature through the full depletion depth and ignores that deeper charge moves $\psi_s$ less. For the same potential step compressed fivefold, the curvature ratio would grow 25 times to about 34\%, and a two-dimensional Poisson solution would be needed. These estimates concern the damage step alone. The model has no source and drain junctions, which bend the potential laterally far more strongly at the channel ends. In a two-dimensional Poisson solution with abrupt $10^{20}$ cm$^{-3}$ junctions 30 to 80 nm deep, the density exceeds the one-dimensional value by more than 12\% within 140 to 170 nm of the drain, and the conductance is 20 to 30\% higher.

Quantum confinement matters more at 300 K. Summing subbands of a triangular well at the classical surface field, with rough silicon masses of 0.92 and 0.19 electron masses, and comparing with the classical density in the same well gives shifts of $-35$ mV at the source and $-27$ mV at the drain. The sparse drain side dominates the resistance, so at fixed potential the current would fall to roughly $e^{-27/26}$, about one third. These values belong to a hard-wall triangular well; with the classical band bending and a 3.1 eV oxide barrier (oxide mass 0.5) the shifts shrink to about $-27$ and $-23$ mV and the current factor becomes about 0.4. Heating to 85 $^\circ$C acts the other way: with mobility and $V_G-V_{FB}$ held fixed, a 1.12 eV gap and $n_i\propto T^{3/2}e^{-E_g/2kT}$, the conductance rises 18-fold. This is not the gain of a heated device: at fixed $V_G$ the flat-band voltage rises by some tens of millivolts as the bulk Fermi level moves toward midgap, which cuts the gain to about 8, and a mobility falling as $T^{-3/2}$ cuts it to about 6. At fixed $V_G-V_{FB}$ the figure also depends on the law for $n_i$; the steeper empirical temperature dependence of silicon gives about 30. The oxide field, 0.6 to 0.9 MV/cm, is well below the rough breakdown scale of 10 MV/cm. Scattering by the trapped charge and changes of trap occupation under bias are not included. These effects change the conductance; with $\varphi$ uniform and $\Psi$ defined consistently with $N$, the equilibrium edge currents remain zero.
